# Nuclear-field dephasing of an electron spin in a gallium arsenide dot

## Equal couplings

Let an electron spin interact with $N$ nuclei of spin $I=3/2$, all with the same coupling energy $a=A/N$. A magnetic field along $z$ splits the electron levels by $E_0$. Suppose for now that only the $z$ components of the spins matter. With dimensionless spin operators,

$$H=(E_0+h)S_z,\qquad h=a\sum_{k=1}^{N}I_{kz}.$$

The nuclei are frozen during one run, so $h$ is a number. The electron starts along $x$. Its coherence, $C=2\langle S_x+iS_y\rangle$, starts at 1 and becomes $e^{i(E_0+h)t/\hbar}$. It keeps unit length within each run. Decay appears when runs with different $h$ are averaged.

"Unpolarized" means here that the nuclei are uncorrelated and that each of the values $m=-3/2,-1/2,1/2,3/2$ has probability $1/4$. With $\theta=at/\hbar$, one nucleus contributes the average

$$\frac14\sum_m e^{im\theta}=\frac12\left[\cos\frac{\theta}{2}+\cos\frac{3\theta}{2}\right]=\cos\theta\,\cos\frac{\theta}{2}.$$

The last step is the sum formula for two cosines. Independent nuclei multiply, so apart from the phase $e^{iE_0t/\hbar}$ the averaged coherence is

$$W(t)=\left[\cos\theta\cos\frac{\theta}{2}\right]^N .$$

For large $N$ this falls to $1/e$ while $\theta$ is still small. To expand its logarithm, use $\cos x=1-x^2/2+x^4/24-\dots$ and $\ln(1+y)=y-y^2/2+\dots$:

$$\ln\cos x=-\frac{x^2}{2}+\frac{x^4}{24}-\frac{x^4}{8}+\dots=-\frac{x^2}{2}-\frac{x^4}{12}+\dots$$

Adding the terms for $x=\theta$ and $x=\theta/2$ gives

$$\ln W=-N\left[\frac58\theta^2+\frac{17}{192}\theta^4+\dots\right],$$

because $\frac12+\frac18=\frac58$ and $\frac1{12}\left(1+\frac1{16}\right)=\frac{17}{192}$.

## The leading result

Define $T_2^*$ as the time at which the leading term equals $-1$. Then $\theta^2=8/(5N)$, and since $\theta=At/(N\hbar)$,

$$T_2^*=\frac{\hbar}{A}\sqrt{\frac{8N}{5}},\qquad W\simeq e^{-(t/T_2^*)^2}.$$

The same result follows from the size of the random field. For one nucleus $\langle m\rangle=0$ and

$$\langle m^2\rangle=\frac14\left(\frac94+\frac14+\frac14+\frac94\right)=\frac54=\frac{I(I+1)}{3}.$$

Variances of independent nuclei add, so the rms value $\sigma$ of $h$ obeys

$$\sigma^2=N\,\frac54\,\frac{A^2}{N^2}=\frac{5A^2}{4N},\qquad T_2^*=\frac{\sqrt2\,\hbar}{\sigma}.$$

Fully aligned nuclei would shift the splitting by $IA$, whatever $N$ is. The random part is smaller by a factor of order $1/\sqrt N$. At fixed $A$, a larger dot therefore dephases more slowly, as $\sqrt N$.

For GaAs take $A=90$ µeV, a rough value averaged over the Ga and As isotopes. With $N=10^6$,

$$\sigma=\frac{\sqrt{1.25}\times 90}{10^3}\ \text{µeV}=0.1006\ \text{µeV}.$$

This gives $\hbar/\sigma=6.54$ ns and $T_2^*=\sqrt2\times6.54=9.25$ ns ($9.25\times10^{-9}$ s), roughly ten nanoseconds. The factor $\sqrt2$ separates two definitions of the decay time: $\hbar/\sigma$ is the time in which the rms phase reaches one radian, and $T_2^*$ is the $1/e$ time.

With the bulk GaAs value $|g|=0.44$, the random splitting corresponds to a field $\sigma/(|g|\mu_B)=3.95$ mT per component. Full alignment would give 135 µeV, or 5.30 T. Confinement in a well about 10 nm wide reduces $|g|$. The equivalent fields then rise as $1/|g|$, while $\sigma$ and $T_2^*$ are unchanged.

## The first correction in $1/N$

Let $\tau=t/T_2^*$, so that $\theta^2=8\tau^2/(5N)$. The fourth-order term becomes

$$N\,\frac{17}{192}\,\frac{64\tau^4}{25N^2}=\frac{17}{75}\frac{\tau^4}{N},$$

and therefore

$$\ln W=-\tau^2-\frac{17}{75}\frac{\tau^4}{N}+O(N^{-2})\quad\text{at fixed }\tau.$$

The correction speeds up the decay. To find the shifted $1/e$ time, set $\ln W=-1$ and insert $\tau=1$ in the small term. This gives $\tau^2=1-17/(75N)$, and with $\sqrt{1-\epsilon}\simeq1-\epsilon/2$,

$$t_{1/e}=T_2^*\left[1-\frac{17}{150N}+O(N^{-2})\right].$$

For $N=100$ the leading formula gives 0.0925 ns and the corrected one 0.0924 ns, which agrees with the numerical root of the full product. For $N=10^6$ the relative shift is about $10^{-7}$. The full product then gives coherences of 0.7788, 0.3679 and 0.0183 at $\tau=0.5$, 1 and 2, equal to $e^{-\tau^2}$ to the digits shown.

The Gaussian is an approximation at fixed $\tau$. For large $N$ it exceeds the exact product by a factor $e^{17/75}\simeq1.25$ at $\tau^4=N$, where the coherence is already negligible, and this factor grows further until the product first vanishes at $\theta=\pi/2$. With equal couplings and frozen nuclei, $|W|$ even returns to 1 at $\theta=2\pi$. That revival needs every $a_kt/\hbar$ to be a multiple of $2\pi$ at once, which a smooth electron density does not provide.

## Unequal couplings in a real envelope

The contact interaction is proportional to the electron density at the nucleus. Let $\rho=|\psi|^2$ be the normalized envelope density and $v$ the volume per nucleus, counting both Ga and As. Then

$$a_k=Av\rho(\mathbf r_k),\qquad \sum_k a_k=A,$$

because a lattice sum of $v\rho$ approximates $\int\rho\,d^3r=1$. The variance is now $\sigma^2=\frac54\sum_k a_k^2$. It keeps the form $5A^2/(4N)$ if $N$ is defined as

$$N=\frac{(\sum_k a_k)^2}{\sum_k a_k^2}\simeq\frac{1}{v\int\rho^2d^3r}.$$

This effective number is what "one million nuclei" means from here on. A smooth density has no sharp edge inside which nuclei could be counted.

As an example take a well of width $w$ with

$$\rho=\frac{e^{-(x^2+y^2)/L^2}}{\pi L^2}\;\frac2w\cos^2\frac{\pi z}{w},\qquad |z|<\frac w2 .$$

The lateral factor squared integrates to $1/(2\pi L^2)$. The average of $\cos^4$ over the well is $3/8$, so the $z$ factor squared integrates to $(4/w^2)(3w/8)=3/(2w)$. Hence

$$Nv=2\pi L^2\,\frac{2w}{3}=\frac{4\pi}{3}L^2w .$$

The cubic cell of GaAs holds eight nuclei. With a lattice constant of 0.565 nm, $v=0.565^3/8=0.02255$ nm³. For $w=10$ nm and $N=10^6$,

$$L=\sqrt{\frac{3\times10^6\times0.02255}{4\pi\times10}}\ \text{nm}=23.2\ \text{nm}.$$

A direct sum over the zinc-blende lattice tested this step. It gave $N=1.0000\times10^6$, and the full product over unequal couplings gave $\ln W=-1.0000$ at $T_2^*$.

The first correction changes more than the leading term. With $\theta_k=a_kt/\hbar$,

$$\ln W=-\frac58\sum_k\theta_k^2-\frac{17}{192}\sum_k\theta_k^4-\dots=-\tau^2-\frac{17}{75}\frac{\kappa\tau^4}{N}-\dots,$$

$$\kappa=N\frac{\sum_k a_k^4}{(\sum_k a_k^2)^2}\simeq\frac{\int\rho^4d^3r}{\left(\int\rho^2d^3r\right)^3}.$$

Equal couplings have $\kappa=1$. In the example, the lateral part contributes $(1/4)/(1/2)^3=2$. The average of $\cos^8$ is $35/128$, so the $z$ part contributes $(35/8)/(3/2)^3=35/27$. Thus $\kappa=70/27\simeq2.6$. The strongly coupled nuclei near the centre enhance the correction, but at $N=10^6$ it remains below one part in a million of the coherence at $T_2^*$.

## The transverse nuclear field

The full interaction is

$$\sum_k a_k\mathbf S\cdot\mathbf I_k=\sum_k a_k\left[S_zI_{kz}+\tfrac12(S_+I_{k-}+S_-I_{k+})\right].$$

The second part exchanges angular momentum between electron and nucleus. Such a flip-flop must bridge the energy $E_0$, so for $E_0\gg\sigma$ its probability is of order $(\sigma/E_0)^2$.

To find the resulting correction, treat the nuclear field as a frozen classical vector, with three independent Gaussian components of rms size $\sigma$. Let

$$r=\frac{\sigma}{E_0},\quad s=\frac{\sigma t}{\hbar},\quad x=\frac{h_z}{\sigma},\quad p=\frac{h_x^2+h_y^2}{\sigma^2}.$$

The electron precesses about the total field, whose direction is the unit vector $\mathbf n$, through the angle

$$\Phi=s\sqrt{\left(\frac1r+x\right)^2+p}=\frac sr+sx+\frac{rsp}{2}-\frac{r^2spx}{2}+O(r^3).$$

For a spin that starts along $x$, the precession formulas are

$$2\langle S_x\rangle=n_x^2+(1-n_x^2)\cos\Phi,\qquad 2\langle S_y\rangle=n_xn_y(1-\cos\Phi)+n_z\sin\Phi .$$

Averaging over the azimuth of the transverse field replaces $n_x^2$ by $(1-n_z^2)/2\simeq r^2p/2$ and $n_xn_y$ by zero. Also $n_z\simeq1-r^2p/2$. To order $r^2$,

$$C=\left\langle\frac{r^2p}{2}\right\rangle+\left\langle\left(1-\frac{r^2p}{2}\right)e^{i\Phi}\right\rangle .$$

The Gaussian averages needed are $\langle p\rangle=2$, $\langle p^2\rangle=3+3+2=8$, $\langle e^{isx}\rangle=e^{-s^2/2}$ and, by differentiating the last one with respect to $s$, $\langle xe^{isx}\rangle=is\,e^{-s^2/2}$. Expanding the small phases in the rotating term gives

$$e^{is/r-s^2/2}\left[1-r^2+irs-r^2s^2+r^2s^2\right].$$

In order, the corrections come from the tilt of the axis, the mean of $rsp/2$, its square, and the term with $px$. The last two cancel. The modulus of the bracket is $1-r^2+r^2s^2/2$, and $s^2=2\tau^2$, so the rotating part has the envelope

$$e^{-\tau^2}\left[1+r^2(\tau^2-1)+\dots\right].$$

A non-rotating part of size $r^2$ is added to it. The expansion requires $rs\ll1$ as well as $r\ll1$.

For an applied field of 0.5 T and the same $|g|=0.44$, $E_0=12.73$ µeV and $E_0/\sigma\simeq127$. At $\tau=1$ the correction to the rotating envelope vanishes at this order. What remains is the non-rotating part, whose size relative to $e^{-1}$ is $e\,r^2\simeq1.7\times10^{-4}$. The precession angle $\sqrt2E_0/\sigma$ is about 179 rad, or 28.5 turns, so the two parts are nearly opposite. A numerical average over the full vector field gives a relative change of $-1.7\times10^{-4}$, as expected. The sign belongs to this particular precession phase: half a turn later the two parts add, and the change is positive. The first-order term $irs$ mainly shifts the phase of the coherence, here by about 0.011 rad. In the modulus, which sets the decay time, the transverse correction for this dot is far larger than that in $1/N$, and both are negligible for the estimate. A smaller $|g|$ at the same applied field lowers $E_0$ and enlarges the first of them: for $|g|=0.2$ the non-rotating part is about $8\times10^{-4}$ of $e^{-1}$, which is still negligible.

The large-field reduction was also tested without treating the nuclei classically. An electron and three spin-3/2 nuclei, with couplings in the ratio $0.8:1:1.2$, were diagonalized with flip-flops included. At 16 equally spaced times from 0 to $1.5\hbar/\sigma$, the largest deviation of the coherence from the product formula was $4.0\times10^{-3}$ at $E_0=20\sigma$ and $3.0\times10^{-4}$ at $E_0=80\sigma$.

When the applied field is only a few millitesla, $E_0$ is comparable with $\sigma$. All three nuclear components then matter, and the result no longer holds. The approach to the large-field limit is gradual: at 20 mT $r^2\simeq0.04$, so the transverse corrections are still several percent, and they fall to about one percent only near 50 mT.

## Why the dephasing is inhomogeneous

After a time $t$, a run has acquired the phase $(E_0+h)t/\hbar$. A rotation of the electron by $\pi$ about $x$ reverses the sign of this phase. A second interval $t$ adds the same amount again, and the total is zero for every frozen $h$. At large applied field, $E_0\gg\sigma$, the lost coherence is therefore almost fully recoverable as long as the nuclear field stays constant. At lower fields the transverse nuclear components make the echo incomplete even if they are constant.

In the three-nucleus model at $E_0=80\sigma$, the free coherence at $\sqrt2\hbar/\sigma$ was 0.333. An echo after twice that time gave 0.9998.

## What the estimate leaves out

The value of $A$ is itself uncertain. At fixed $N$, $T_2^*$ varies as $1/A$: 81 µeV gives 10.3 ns and 99 µeV gives 8.4 ns.

Different nuclear species have different couplings. If half the nuclei couple more strongly by a fraction $\delta$ and half more weakly, independently of position, the average of $(1\pm\delta)^2$ is $1+\delta^2$. For a rough $\delta=0.10$ and a fixed envelope, $\sigma^2$ rises by 1% and $T_2^*$ falls by 0.5%. The lattice sum gave $\ln W=-1.0100$, as this predicts.

In thermal equilibrium at 0.1 K and 0.5 T the nuclei would be slightly polarized, by about 0.2% for a rough nuclear frequency of 10 MHz/T. The mean shift is 0.27 µeV, or $2.7\sigma$. It is larger than the random splitting because the mean adds over nuclei as $N$ and the fluctuation as $\sqrt N$. A constant shift changes the precession frequency without causing dephasing, and the variance changes by only $-5\times10^{-6}$ of its value. A polarization that drifted between runs would add to the spread.

The nuclei are nearly frozen during $T_2^*$. Their precession about the applied field leaves $I_{kz}$ unchanged. At 0.5 T it turns their transverse components by about 0.3 rad, which affects only the small transverse correction. An electron spin held along $z$ would turn the transverse components of a typical nucleus by about $6\times10^{-4}$ rad. For the precessing electron considered here the field largely averages out, and the mean turn is much smaller. Finally, $T_2^*$ is about $10^{-4}$ of a rough nuclear dipolar time of 100 µs.

The parameters are rough values for a gate-defined GaAs dot, where measured free-precession decay times are typically of the order of ten nanoseconds. One assumption that experiments can deliberately break is the full random resampling of the nuclei. If preparation of the nuclei, or measurements faster than their drift, narrow the distribution of $h$ tenfold while it stays Gaussian, the leading formula gives a tenfold longer $T_2^*$, about 93 ns. Finite barriers also let the electron spread beyond the well. If that raises $N$ by 40% at fixed $A$, $T_2^*$ grows by about 18%. For a spin used as a memory element, 9 ns limits free storage of a phase averaged over unprepared nuclei; it is not the limit after an echo. The numerical output below lists the main values used here.

## Table of computed values

```
effective number of nuclei N: 1000000
total hyperfine coupling A: 90.0 micro-eV
coupling per nucleus A/N: 9.00e-05 micro-eV
mean of m^2 for spin 3/2: 1.250
electron |g|: 0.44
fully polarized splitting I*A: 135.0 micro-eV
fully polarized field: 5.30 T
rms random splitting sigma: 0.1006 micro-eV
rms random field per component: 3.95 mT
rms angular frequency sigma/hbar: 1.529e+08 rad/s
time hbar/sigma: 6.54 ns
T2* (1/e time), formula: 9.25 ns = 9.251e-09 s
1/e time from exact product, N=100: 0.0924 ns
1/e time from exact product, N=10000: 0.9251 ns
1/e time from exact product, N=1000000: 9.2509 ns
exact coherence at t = 0.5 T2*: 0.7788
exact coherence at t = 1.0 T2*: 0.3679
exact coherence at t = 2.0 T2*: 0.0183
lattice constant: 0.565 nm
volume per nucleus: 0.02255 nm^3
well width w: 10.0 nm
lateral density radius L: 23.2 nm
lattice sum of v*density: 1.00000
effective N from lattice sum: 1.0000e+06
lattice ln W at T2*: -1.0000
relative species spread (rough): 0.10
lattice ln W at T2* with spread: -1.0100
3-nucleus model, max error at E0=20 sigma: 4.01e-03
3-nucleus model, max error at E0=80 sigma: 3.00e-04
3-nucleus free coherence at sqrt(2) hbar/sigma: 0.3330
3-nucleus echo at 2 sqrt(2) hbar/sigma: 0.99979
applied field: 0.50 T
electron Zeeman splitting E0: 12.73 micro-eV
ratio E0/sigma: 127
relative coherence change, transverse: -1.7e-04
temperature: 0.10 K
nuclear frequency per field (rough): 10 MHz/T
thermal nuclear polarization: 0.200 percent
mean thermal shift: 0.270 micro-eV
mean thermal shift / sigma: 2.68
relative variance change, thermal: -4.9e-06
nuclear angle in electron field during T2*: 6.3e-04 rad
nuclear dipolar time (rough): 100 microseconds
T2* / nuclear dipolar time: 9.3e-05
T2* for A = 81 micro-eV: 10.28 ns
T2* for A = 99 micro-eV: 8.41 ns
```
